# Void-probability yield for finite-sized defect clusters

The random yield of a die is the probability that its area contains no fatal defect. For clustered defects this probability depends on the density of clusters, on their mean size and on how far each cluster spreads compared with the die.

## Premises and notation

"Defect" means a fatal defect. The die occupies a bounded region $D$ of area $A$ whose boundary has zero area.

1. Cluster centres form a homogeneous Poisson process of density $c$ (centres per unit area) in the whole plane.
2. Each cluster has a Poisson number $N$ of defects with mean $u$. The numbers in different clusters are independent of each other and of the centres.
3. Each defect is displaced from its centre by a random vector with probability density $f$. All displacements are independent of each other, of the centres and of the numbers $N$.
4. The die works if and only if no defect lies in $D$.

A defect from a cluster centred at $\mathbf x$ lands on the die with probability

$$q(\mathbf x)=\int_D f(\mathbf y-\mathbf x)\,d^2y .$$

The result to be derived is

$$Y=e^{-cA_{\rm eff}},\qquad A_{\rm eff}=\int_{\mathbb R^2}\left[1-e^{-u\,q(\mathbf x)}\right]d^2x .$$

## Step 1: one cluster

Fix a centre at $\mathbf x$. If the cluster has $n$ defects, all of them miss the die with probability $[1-q(\mathbf x)]^n$, because the displacements are independent. Averaging over the Poisson number gives

$$\sum_{n=0}^{\infty}e^{-u}\frac{u^n}{n!}\,[1-q(\mathbf x)]^n=e^{-u}e^{u[1-q(\mathbf x)]}=e^{-u\,q(\mathbf x)} .$$

The cluster therefore puts at least one defect on the die with probability $1-e^{-uq(\mathbf x)}$.

## Step 2: all clusters centred in a finite window

Let $W$ be a window of finite area $|W|$. The number $m$ of centres in $W$ is Poisson with mean $c|W|$. Given $m$, the centres are independent and uniformly distributed over $W$. One such cluster misses the die with probability

$$p_W=\frac{1}{|W|}\int_W e^{-u\,q(\mathbf x)}\,d^2x .$$

Since the clusters are independent, $m$ of them all miss with probability $p_W^m$. Averaging over $m$ gives

$$Y_W=\sum_{m=0}^{\infty}e^{-c|W|}\frac{(c|W|)^m}{m!}\,p_W^m=e^{-c|W|(1-p_W)} .$$

Inserting $p_W$ turns the exponent into an integral:

$$Y_W=\exp\left(-c\int_W\left[1-e^{-u\,q(\mathbf x)}\right]d^2x\right).$$

## Step 3: from the window to the plane

Take an increasing sequence of windows that fills the plane. The events "no cluster centred in $W$ hits the die" then form a decreasing sequence, and their intersection is the event that the die works. By continuity of probability, $Y_W\to Y$. The integrand is non-negative, so monotone convergence carries the integral over $W$ to the integral over the plane.

The limiting integral is finite. Exchanging the order of integration, which is allowed for a non-negative integrand, gives

$$\int_{\mathbb R^2}q(\mathbf x)\,d^2x=\int_D d^2y\int_{\mathbb R^2}f(\mathbf y-\mathbf x)\,d^2x=A .$$

With $1-e^{-z}\le z$ for $z\ge0$, it follows that $A_{\rm eff}\le uA$. This proves the stated yield formula.

The same integral of $q$ gives the mean number of defects on the die. A cluster at $\mathbf x$ contributes $uq(\mathbf x)$ on average, so by Campbell's theorem the total mean is $c\int uq\,d^2x=cuA$. This mean does not depend on the cluster spread.

## Step 4: bounds for every spread

The upper bound $A_{\rm eff}\le uA$ has a lower partner. The function $1-e^{-uq}$ is concave in $q$, so on $0\le q\le1$ it lies on or above the chord joining its end points:

$$1-e^{-uq}\ge q\,(1-e^{-u}) .$$

Integrating over the plane and using $\int q\,d^2x=A$ gives $A_{\rm eff}\ge A(1-e^{-u})$. Hence

$$e^{-cuA}\;\le\;Y\;\le\;e^{-cA(1-e^{-u})} .$$

## Step 5: compact and diffuse limits

Hold $c$, $u$ and $D$ fixed, and multiply every displacement by a scale factor $\lambda>0$. Let $q_\lambda$ be the resulting landing probability.

**Compact clusters, $\lambda\to0$.** For a centre inside the die, $q_\lambda\to1$. Dominated convergence on the bounded region $D$ gives $\int_D(1-q_\lambda)\,d^2x\to0$. Because $\int q_\lambda\,d^2x=A$ over the plane, the part of this integral outside $D$ equals $\int_D(1-q_\lambda)\,d^2x$ and vanishes too. Thus $q_\lambda$ approaches the indicator function $\mathbf 1_D$ in integrated absolute difference. Since

$$\left|e^{-uq_\lambda}-e^{-u\mathbf 1_D}\right|\le u\,|q_\lambda-\mathbf 1_D| ,$$

the effective area tends to the value obtained with $\mathbf 1_D$:

$$A_{\rm eff}\to A(1-e^{-u}),\qquad Y\to e^{-cA(1-e^{-u})} .$$

**Diffuse clusters, $\lambda\to\infty$.** Let $f$ be bounded by $f_{\max}$. The scaled density is bounded by $f_{\max}/\lambda^2$, so $q_\lambda\le Af_{\max}/\lambda^2$. From $0\le z-(1-e^{-z})\le z^2/2$ for $z\ge0$,

$$0\le uA-A_{\rm eff}\le\frac{u^2}{2}\int q_\lambda^2\,d^2x\le\frac{u^2A^2f_{\max}}{2\lambda^2}\to0 .$$

Therefore $Y\to e^{-cuA}$, the yield of independently placed defects with density $cu$. The two limits are the two bounds of Step 4.

## Step 6: Gaussian clusters and a square die

Let the die be a square of side $L$ centred at the origin. Let the displacement be an isotropic Gaussian, with the spread $\sigma$ defined as the standard deviation of each coordinate:

$$f(\mathbf r)=\frac{1}{2\pi\sigma^2}\,e^{-r^2/(2\sigma^2)} .$$

Write the centre as $\mathbf x=(\sigma s,\sigma t)$ and set $a=L/(2\sigma)$. The two coordinates of a displacement are independent, so $q=g(s)\,g(t)$ with

$$g(s)=\int_{-a}^{a}\frac{e^{-(v-s)^2/2}}{\sqrt{2\pi}}\,dv=\frac12\left[\operatorname{erf}\frac{s+a}{\sqrt2}-\operatorname{erf}\frac{s-a}{\sqrt2}\right].$$

Since $g$ is even, the four quadrants contribute equally, and $d^2x=\sigma^2\,ds\,dt$ gives

$$A_{\rm eff}=4\sigma^2\int_0^\infty\!\!\int_0^\infty\left[1-e^{-u\,g(s)g(t)}\right]ds\,dt .$$

For numerical integration, both ranges are cut at $s,t=a+8$. The constant term then integrates to $(a+8)^2$, and the double integral is computed as

$$J=(a+8)^2-\int_0^{a+8}\!\!\int_0^{a+8}e^{-u\,g(s)g(t)}\,ds\,dt .$$

With $1-e^{-uq}\le uq$ and $\int_0^\infty g\,ds=a$, the omitted part of the double integral is at most $2ua\int_{a+8}^\infty g\,ds$. For a standard normal variable $Z$, $g(s)\le P(Z>s-a)$, and

$$\int_8^\infty P(Z>v)\,dv=\frac{e^{-32}}{\sqrt{2\pi}}-8P(Z>8)<\frac{e^{-32}}{\sqrt{2\pi}} .$$

The omitted part is therefore smaller than $2ua\,e^{-32}/\sqrt{2\pi}$.

## Numerical illustration

Consider a square logic die of area 1 cm² and Gaussian particle clusters of spread 1 mm. The model uses an assumed cluster density $c$ = 0.1 cm⁻² and an assumed mean of $u$ = 5 fatal defects per cluster.

The side is $L$ = 10 mm, so $a$ = 5. The mean number of defects on the die is $cuA$ = 0.500. The double integral is $J$ = 35.6, with an omitted part below 2.5 × 10⁻¹³, and the effective area is $A_{\rm eff}$ = 1.42 cm². The yields for the same $c$ and $u$ are:

| Cluster spread | Yield formula | Yield |
|---|---|---|
| Compact limit | $e^{-cA(1-e^{-u})}$ | 0.905 |
| Gaussian, finite spread | $e^{-cA_{\rm eff}}$ | 0.867 |
| Diffuse limit | $e^{-cuA}$ | 0.607 |

The effective area exceeds the die area because clusters centred outside the die can still put defects on it. The model yield of 86.7 % lies between the two limits, as Step 4 requires.